# Tricritical point of mean-field three-state dipoles with a nonpolar state, part 2

The problem is where a ferroelectric transition changes from continuous to first order when each of $N$ dipoles has two polar wells, $s_i=\pm1$, and a nonpolar well, $s_i=0$. The energy is

$$
E=-\frac{J}{2N}\Big(\sum_i s_i\Big)^2+D\sum_i s_i^2-p\mathcal E\sum_i s_i .
$$

Here $J$ is the total coupling of one dipole to all others, $D$ the energy of a polar state relative to the nonpolar one, $p$ the dipole moment of a polar state and $\mathcal E$ the macroscopic field. In units of $J$,

$$
t=\frac{kT}{J},\qquad d=\frac{D}{J},\qquad e=\frac{p\mathcal E}{J}.
$$

The free energy per dipole is $F/(NJ)=t\min_y\varphi(y)$, with

$$
\varphi(y)=\frac{y^2}{2t}-\ln\!\Big[1+2e^{-d/t}\cosh\frac{y+e}{t}\Big].
$$

At the minimum $y=m$, the mean dipole variable, and $m=\sinh X/(a+\cosh X)$ with $X=(m+e)/t$ and $a=\tfrac12e^{d/t}$. The polar fraction in the nonpolar phase is $q=1/(1+a)$. At $e=0$, $\varphi(y)=\varphi(0)+c_2y^2+c_4y^4+c_6y^6+\dots$, where

$$
c_2=\frac{1-q/t}{2t},\qquad
c_4=\frac{q(3q-1)}{24t^4},\qquad
c_6=-\frac{q(1-15q+30q^2)}{720t^6}.
$$

The cumulant form of the first half is $c_4=-\kappa_4/(24t^4)$, with, for an independent dipole,

$$
\ln\langle e^{xs}\rangle=\frac{\kappa_2x^2}{2}+\frac{\kappa_4x^4}{24}+\dots,\qquad
\kappa_2=\langle s^2\rangle,\quad \kappa_4=\langle s^4\rangle-3\langle s^2\rangle^2 .
$$

The tricritical point is $t=q=1/3$, $a=2$, $d_t=D_t/J=\tfrac23\ln2$, where $c_2=c_4=0$ and $c_6=9/40$. The first half's global argument, which examined $\varphi$ at all $y$, showed that the transition is continuous for $1/3\le t<1$, on the line $d_c(t)=t\ln[2(1-t)/t]$, and first order for $t<1/3$. The slope $dd_c/dt$ at $t=1/3$ is $\ln4-\tfrac32$, and the line ends at $D=J/2$ at zero temperature. Cooling at fixed $D$ thus gives a continuous transition for $D<0.462J$, a first-order one for $0.462J<D<0.5J$, and no spontaneous equilibrium polarization above that range.

**The jump on the first-order line.** Write $u=m^2$. Equal free energies require $c_2+c_4u+c_6u^2=0$, and stationarity requires $c_2+2c_4u+3c_6u^2=0$. Subtraction gives $u=-c_4/(2c_6)$, and then $c_2=c_4^2/(4c_6)$. Since $c_2$ is of second order in $\tau=1/3-t$, to first order $q=t$. Therefore

$$
c_4\simeq\frac{\tfrac13(-3\tau)}{24/81}=-\frac{27}{8}\tau,\qquad
m^2\simeq\frac{27}{8}\cdot\frac{20}{9}\,\tau=\frac{15}{2}\Big(\frac13-t\Big).
$$

At $\tau=0.001$ the full $m^2$ is $0.9984$ times this value. The jump grows as a square root, so it rises steeply just below the tricritical temperature.

**Response to a field at the tricritical point.** At $q=1/3$ the logarithm of the single-dipole sum is, up to sixth order in $X$, a constant plus $X^2/6-X^6/3240$, with $X=3(m+e)$. Its derivative is the mean dipole variable, here up to fifth order:

$$
m=\frac X3-\frac{X^5}{540}=m+e-\frac{243}{540}(m+e)^5 .
$$

For small fields $e\ll m$, and

$$
\frac{p\mathcal E}{J}\simeq\frac{9}{20}m^5 .
$$

At $e=10^{-8}$ the full solution satisfies this to within one per cent. The fifth power replaces the cube found at a continuous transition, where $c_4>0$.

### Effect of a finite number of neighbours

Mean-field theory ignores the correlation between a dipole and its neighbours. Its size can be estimated on a Bethe lattice, a network without closed loops in which every site has $z$ neighbours coupled by $J/z$. Let $\mu(s)$ be the sum of Boltzmann factors over one branch attached to a site in state $s$. The first site of the branch carries $n=z-1$ further branches, so, up to normalisation,

$$
\mu(s)=\sum_{s'}e^{\kappa ss'}e^{-ds'^2/t}\mu(s')^n,\qquad \kappa=\frac1{zt}.
$$

Normalise to $\mu(0)=1$ and write $\mu(\pm1)=Ae^{\pm B}$. In this subsection let $x=nB$, and let $Q=2e^{-d/t}A^n$. The sums for $s=0$ and $s=\pm1$ are $1+Q\cosh x$ and $1+Q\cosh(x\pm\kappa)$, hence

$$
Ae^{\pm B}=\frac{1+Q\cosh(x\pm\kappa)}{1+Q\cosh x}.
$$

Dividing the upper equation by the lower one eliminates $A$ and leaves a linear equation for $Q$:

$$
Q=\frac{e^{2B}-1}{\cosh(x+\kappa)-e^{2B}\cosh(x-\kappa)} .
$$

Multiplying the two equations gives $A$, and the definition of $Q$ then gives $d$:

$$
A^2=\frac{[1+Q\cosh(x+\kappa)][1+Q\cosh(x-\kappa)]}{(1+Q\cosh x)^2},\qquad
d=-t\Big[\ln\frac Q2-n\ln A\Big].
$$

At fixed $t$ this is $d$ as an explicit function of the order amplitude $x$. As in mean field, a continuous transition requires $d$ to fall as $x$ grows from zero, and the tricritical point is where the initial slope with respect to $x^2$ vanishes. This criterion is local; the global argument of the first half has not been repeated here.

Two checks support the formulas. At $z=6$, $t=0.35$ and the $d$ belonging to $x=0.5$, iteration of the equation for $\mu$ from a strongly ordered start returns $x=0.5$ to within $10^{-6}$. For $z=2000$ the tricritical $t$ and $d$ agree with the mean-field values to within $10^{-3}$.

For $z=6$ the result is $t=0.2688$ and $d=0.4696$. The tricritical temperature is 19 per cent below its mean-field value, while $D/J$ rises by less than 2 per cent. A crystal lattice contains loops, which this estimate omits, and long-range dipolar coupling is not represented by six equal bonds.

### Strain and unequal wells

**Strain.** In a mechanically free crystal, let full order produce the strain $\eta_0$, and let $C$ be the elastic modulus and $v$ the volume per dipole. The elastic and coupling energies per dipole are $\tfrac12Cv\eta^2-Cv\eta_0\eta m^2$. They are minimised by $\eta=\eta_0m^2$, which leaves

$$
-g\,m^4,\qquad g=\tfrac12Cv\eta_0^2 .
$$

With $\gamma=g/J$, the interaction energy per dipole in units of $J$ is $-m^2/2-\gamma m^4$. The molecular field is minus its derivative, so the reduced field is $X=(m+4\gamma m^3)/t$. The single-dipole relation $m=\sinh X/(a+\cosh X)$ becomes

$$
a=\frac{\sinh X}{m}-\cosh X
=\frac1t-1+m^2\Big[\frac{4\gamma}{t}+\frac1{6t^3}-\frac1{2t^2}\Big]+\dots
$$

The bracket vanishes at the tricritical point. Multiplication by $6t^3$ gives

$$
24\gamma t^2-3t+1=0,\qquad t\simeq\frac13+\frac89\gamma\quad(\gamma\ll1).
$$

The point moves up the transition line to a higher temperature, because strain favours a jump.

**Unequal wells.** The states $s=\pm1$ and $s=0$ stand for wells of finite width. In the classical harmonic approximation the configurational weight of a well is inversely proportional to its vibration frequency. If the polar wells have $r$ times the frequency of the nonpolar well, $e^{-d/t}$ is replaced by $e^{-d/t}/r$. The condition $a=2$ becomes $re^{d/t}=4$, so

$$
kT=\frac J3,\qquad D_t=\frac J3\ln\frac4r .
$$

For wells that are narrow compared with their separation the temperature is unchanged, but the energy $D$ at the tricritical point is not. Finite width adds a response inside each well. For wells of equal stiffness $K$ a distance $x_0$ apart, the vibration adds the variance $t\lambda$ to $\kappa_2$, with $\lambda=J/(Kx_0^2)$, and leaves $\kappa_4$ unchanged as long as the wells barely overlap; then $q=1/3$ still holds and $t=1/3+t\lambda$, that is $t=1/[3(1-\lambda)]$. The formulas above are the limit $\lambda\to0$. The slope of the line at the point becomes $\ln(4/r)-\tfrac32$, so for $r<4e^{-3/2}\approx0.89$ it is positive, $D_t$ exceeds $J/2$, and the classification given earlier for cooling at fixed $D$ no longer applies. What the theory fixes is a free-energy difference between wells, and inserting a static energy difference from a total-energy calculation assumes $r=1$.

### Worked example

The parameters are round numbers in the rough regime of Sn$_2$P$_2$S$_6$, a ferroelectric for which a three-well local potential is a useful picture: $J=65$ meV, saturation polarization $P_0=15$ µC/cm², and $v=0.23$ nm³ per dipole. The dipole moment is $p=P_0v=0.2153\,e\,$nm. The tricritical point follows as

$$
kT=\frac{65\ \text{meV}}3=21.67\ \text{meV}\;(T=251\ \text{K}),\qquad
D=0.4621\times65\ \text{meV}=30.0\ \text{meV}.
$$

Varying $D$ at fixed $J$ represents the effect of pressure or composition in the simplest way:

| $D$ (meV) | $T$ (K) | transition | jump of $P$ (µC/cm²) |
|---|---|---|---|
| 26.0 | 341 | continuous | 0 |
| 28.0 | 312 | continuous | 0 |
| 30.5 | 216 | first order | 8.6 |
| 31.5 | 159 | first order | 12.7 |

Less than half a millielectronvolt beyond the tricritical value, the jump already exceeds half the saturation polarization. The first-order interval is narrow in energy, from 30.0 to 32.5 meV, but it covers all transition temperatures below 251 K.

A field of 10 kV/cm at the tricritical point gives $p\mathcal E=0.2153$ meV and $e=0.2153/65=0.00331$. The fifth-power law yields $m=(0.003313/0.45)^{1/5}=0.3745$. The full equation yields $0.3833$, or 5.75 µC/cm². The leading law is thus 2 per cent low relative to the full solution.

### What the model leaves out, in numbers

The inputs in this subsection are rough assumptions, chosen to show orders of magnitude.

- **Neighbour correlations.** Six neighbours on the Bethe lattice move the point to 203 K and 30.5 meV, a shift of $-49$ K.
- **Well stiffness.** For $r=1.2$, $D_t$ changes by $-21.67\ln1.2=-3.95$ meV, more than the 2.5 meV width of the first-order interval. With this $r$ the tricritical value is 26.1 meV, so $D=28$ meV, continuous in the table, would give a first-order transition. These numbers, and the conclusion for $D=28$ meV, assume narrow harmonic wells; where the barriers are only a few $kT$ high, the finite width and the anharmonicity of the wells can change $D_t$ by a comparable amount.
- **Strain.** With $C=50$ GPa and $\eta_0=0.3$ per cent, $g=0.323$ meV. The shifts are $+3.4$ K and $-0.04$ meV.
- **Quantum vibration.** For a quantum $\hbar\omega$ and $u=\hbar\omega/kT$, the partition functions $1/[2\sinh(u/2)]$ and $1/u$ differ in free energy by $kT\ln[\sinh(u/2)/(u/2)]\simeq kTu^2/24$. A 5 meV quantum gives 0.05 meV per well, and equal wells share this shift.
- **Tunnelling.** For a mass of 119 u (unified atomic mass units) and a square barrier 50 meV high and 0.02 nm wide, the exponent $\sqrt{2MV}\,w/\hbar$ is 10.7. The energy scale $\hbar\omega e^{-10.7}$ is about $10^{-4}$ meV, which is negligible here.
- **Barrier height.** The same barrier is only 2.3 $kT$ at the tricritical point. In a smooth potential with such a barrier the ion spends an appreciable part of its time between the wells, and three discrete states are then a coarse description. For a continuous symmetric coordinate with the same bilinear coupling, the cumulant form of the first half gives the local conditions $t=\kappa_2$ and $\kappa_4=0$, with the cumulants taken in the local potential at that temperature. As an estimate, parabolas of equal depth and stiffness meet at the height $Kx_0^2/8$; a height of 50 meV means $\lambda=65/400\approx0.16$, and $t=1/[3(1-\lambda)]\approx0.40$ moves the point to about 300 K and 36 meV, a shift as large as the Bethe shift and of opposite sign. The inputs above are also not those of narrow wells: a 5 meV quantum and a mass of 119 u give a thermal amplitude of 0.017 nm at 251 K, close to the assumed barrier width.
- **Depolarization.** A slab without electrodes, uniformly polarized along its normal, has the energy $P_0^2v/(2\varepsilon_0\varepsilon_b)$ per dipole, 261 meV for a background permittivity $\varepsilon_b=7$. This far exceeds the ordering energy $J/2=32.5$ meV. The uniform solution requires short-circuited electrodes or other compensating charge; otherwise domains must be considered.
- **Breakdown.** For an assumed breakdown field of 200 kV/cm, the applied field is 5 per cent of the limit.

### Relation to the real material

Sn$_2$P$_2$S$_6$ becomes ferroelectric at roughly 340 K at ambient pressure, with a polarization of the order of 15 µC/cm². The row $D=26$ meV lies near that temperature because the parameters were placed in this regime; it is not a prediction. Two assumptions open to doubt are independent fluctuations of neighbouring dipoles and sharply separated wells. The first moves the tricritical temperature by about 50 K in the six-neighbour estimate. Relaxing the second, for a barrier near 50 meV, raises it by a similar amount. In the estimate for narrow harmonic wells, unequal well stiffness moves the critical $D$ by about 4 meV for a 20 per cent frequency difference. Pressure may also change $J$, $p$ and the shape of the wells, so a measured pressure cannot be converted into $D$ without further input. Finally, the model admits uniform order alone. Where a modulated phase appears first, as in the related selenide, the instability at nonzero wavevector must be included before the point derived here is used. The values behind these estimates are collected in the numerical output below.

## Values computed for the example and the checks

```
total coupling J = 65.0 meV
saturation polarization = 15.0 uC/cm2
volume per dipole = 0.23 nm3
dipole moment = 0.2153 e nm
tricritical kT/J = 0.333333 (numerical root)
tricritical D/J = 0.462098 (numerical root)
sixth-order coefficient of phi there = 0.225000
tricritical kT = 21.667 meV
tricritical temperature = 251.43 K
tricritical D = 30.036 meV
zero-temperature limit of polar order, D = 32.50 meV
D = 26.0 meV: T = 341.2 K, continuous, jump m = 0.0000, P = 0.00 uC/cm2
D = 28.0 meV: T = 312.3 K, continuous, jump m = 0.0000, P = 0.00 uC/cm2
D = 30.5 meV: T = 215.5 K, first-order, jump m = 0.5729, P = 8.59 uC/cm2
D = 31.5 meV: T = 158.6 K, first-order, jump m = 0.8497, P = 12.75 uC/cm2
test at kT/J = 0.30: D/J = 0.466764, jump m = 0.4858
jump-law ratio at kT/J = 1/3-0.001: 0.9984
field scale J/p = 3.019 MV/cm
applied field = 10.0 kV/cm, pE/J = 0.003313
m in field at tricritical point = 0.3833 (full)
m from fifth-power law = 0.3745
polarization in field = 5.75 uC/cm2
assumed breakdown field = 200 kV/cm
applied/breakdown field = 0.050
six neighbours, Bethe: kT/J = 0.2688, D/J = 0.4696
six neighbours: T = 202.8 K, D = 30.52 meV
assumed modulus = 50 GPa, strain = 0.3 %
strain energy g = 0.323 meV
strain shift of tricritical T = 3.42 K
strain shift of tricritical D = -0.038 meV
assumed polar/nonpolar well frequency ratio = 1.2
stiffness shift of tricritical D = -3.95 meV
assumed vibration quantum = 5.0 meV
quantum free-energy shift per well = 0.0481 meV
assumed barrier = 50 meV, width = 0.02 nm, mass = 119 u
square-barrier tunnelling exponent = 10.67
tunnelling energy scale = 1.16e-04 meV
barrier/kT at tricritical point = 2.31
assumed background permittivity = 7.0
depolarization energy without electrodes = 261 meV
```
